**Truncated Coulomb scattering: formula, orbits and a boron–silicon collision**

For V = C(1/r − 1/R) inside R and zero outside, with C > 0, the program tests p² = R² cos²(θ/2)/[1 + 4(1+q) sin²(θ/2)/q²]. Here p is the impact parameter, θ the centre-of-mass scattering angle, Ec the centre-of-mass energy and q = C/(Ec R). Assertions compare the formula, the swept angles, the closest approach and the differential cross section with numerical orbit calculations for sixteen pairs of q and p/R; the largest error in p/R is 2.1 × 10⁻¹¹. Further assertions cover the Coulomb and hard-sphere limits and the stopping integral. Newton's equations for two bodies independently confirm the scattering angle, recoil energy and laboratory angles for a light and a heavy projectile. For 10 keV boron on silicon at p = 0.010 nm, the matched model gives 45.7°, against 44.1° for the Ziegler–Biersack–Littmark (ZBL) potential. With C and R held at these matched values, nuclear stopping happens to agree with ZBL within 1%, but the cross section for recoils above 15 eV is 37% below the ZBL value.

## Verification by program

```python
"""
Scattering by the truncated Coulomb potential
    V(r) = C (1/r - 1/R) for r < R,   V(r) = 0 for r >= R,   C > 0.
Result under test:
    p^2 = R^2 cos^2(theta/2) / [1 + 4 (1+q) sin^2(theta/2) / q^2]
p: impact parameter; theta: centre-of-mass scattering angle;
Ec: centre-of-mass energy; q = C/(Ec R).
The tests use orbit quadrature and Newton's equations for two bodies.
Example units: nm, eV, and atomic mass units for masses.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

NODES, WEIGHTS = np.polynomial.legendre.leggauss(120)


def truncated(C, R):
    return lambda r: C * np.maximum(1 / r - 1 / R, 0.0)


def turning_point(V, E, p):
    """Closest approach found numerically from the radial energy equation."""
    x = brentq(lambda x: 1 - V(p / x) / E - x * x, 1e-12, 1.0,
               xtol=1e-30, rtol=1e-15, maxiter=500)
    return p / x


def swept_angles(V, E, p, R=None):
    """Polar angle swept on one leg, split at r = R when R is given."""
    x0 = p / turning_point(V, E, p)
    edges = [0.0, np.pi / 2]
    if R is not None:
        edges.insert(1, np.arcsin(p / R / x0))
    parts = []
    for lo, hi in zip(edges[:-1], edges[1:]):
        a = lo + (hi - lo) * (NODES + 1) / 2
        x = x0 * np.sin(a)
        g = 1 - V(p / x) / E - x * x
        parts.append(np.sum(WEIGHTS * x0 * np.cos(a) / np.sqrt(g))
                     * (hi - lo) / 2)
    return parts


def orbit_angle(V, E, p, R=None):
    return np.pi - 2 * sum(swept_angles(V, E, p, R))


def impact_from_angle(theta, q, R):
    S = np.sin(theta / 2) ** 2
    return R * np.sqrt((1 - S) / (1 + 4 * (1 + q) * S / q**2))


def model_angle(p, q, R):
    if p >= R:
        return 0.0
    return 2 * np.arctan2(q * np.sqrt(R * R - p * p), (2 + q) * p)


def model_closest(p, q, R):
    return (q * R + np.sqrt((q * R)**2 + 4 * p * p * (1 + q))) / (2 * (1 + q))


def stopping_fraction(q):
    """Mean of sin^2(theta/2) over the disc of radius R."""
    k = 4 * (1 + q) / q**2
    return (1 + k) / k**2 * (np.log1p(k) - k / (1 + k))


def newton_collision(force, start, p, m1, m2, E0):
    """Laboratory motion of both bodies; the target is initially at rest."""
    v0 = np.sqrt(2 * E0 / m1)

    def rhs(t, y):
        d = y[0:2] - y[2:4]
        r = np.hypot(*d)
        f = force(r) * d / r
        return np.concatenate([y[4:8], f / m1, -f / m2])

    def leaves(t, y):
        return np.hypot(y[0] - y[2], y[1] - y[3]) - start
    leaves.terminal, leaves.direction = True, 1
    y0 = [-np.sqrt(start**2 - p**2), p, 0, 0, v0, 0, 0, 0]
    sol = solve_ivp(rhs, (0, 50 * start / v0), y0, method="DOP853",
                    events=leaves, rtol=1e-11, atol=1e-13)
    assert sol.status == 1
    v1, v2 = sol.y[4:6, -1], sol.y[6:8, -1]
    w = v1 - v2
    return (np.arctan2(w[1], w[0]), m2 * (v2 @ v2) / 2,
            np.arctan2(v1[1], v1[0]), abs(np.arctan2(v2[1], v2[0])))


# Main formula and its intermediate results, with Ec = R = 1 and C = q
worst = 0.0
for q in (0.05, 0.3, 2.0, 20.0):
    V = truncated(q, 1.0)
    for b in (0.05, 0.3, 0.7, 0.95):
        outer, inner = swept_angles(V, 1.0, b, 1.0)
        theta = np.pi - 2 * (outer + inner)
        D = np.sqrt(q * q + 4 * b * b * (1 + q))
        assert abs(outer - np.arcsin(b)) < 1e-8
        assert abs(inner - np.pi/2 + np.arcsin((2*b*b + q) / D)) < 1e-7
        assert abs(np.sin(theta/2) - q * np.sqrt(1 - b*b) / D) < 1e-7
        assert abs(np.cos(theta/2) - (2 + q) * b / D) < 1e-7
        assert abs(turning_point(V, 1.0, b) - model_closest(b, q, 1)) < 1e-10
        error = abs(impact_from_angle(theta, q, 1.0) - b)
        worst = max(worst, error)
        assert error < 1e-6
        assert abs(model_angle(b, q, 1.0) - theta) < 1e-7
        h = 1e-4
        slope = (orbit_angle(V, 1, b + h, 1)
                 - orbit_angle(V, 1, b - h, 1)) / (2 * h)
        assert slope < 0
        k = 4 * (1 + q) / q**2
        formula = (1 + k) / (4 * (1 + k * np.sin(theta / 2)**2)**2)
        assert abs(b / (np.sin(theta) * -slope) / formula - 1) < 1e-4

# Disc average of the energy transfer, from numerical orbits
t_nodes, t_weights = np.polynomial.legendre.leggauss(60)
t_nodes, t_weights = (t_nodes + 1) / 2, t_weights / 2
for q in (0.3, 2.0):
    V = truncated(q, 1.0)
    mean = sum(w * 4 * t**3 * np.sin(orbit_angle(V, 1, t*t, 1) / 2)**2
               for t, w in zip(t_nodes, t_weights))
    assert abs(mean / stopping_fraction(q) - 1) < 1e-6

# Coulomb and hard-sphere limits, from numerical orbits
far = orbit_angle(truncated(1.0, 1e4), 1.0, 0.5, 1e4)
assert abs(far - 2 * np.arctan(1.0)) < 1e-3
hard = orbit_angle(truncated(1e4, 1.0), 1.0, 0.5, 1.0)
assert abs(hard - 2 * np.arccos(0.5)) < 1e-3

# Worked example: boron on silicon
Z1, Z2, m1, m2 = 5, 14, 11.0, 28.0
E0, p = 1.0e4, 0.010
Ec = E0 * m2 / (m1 + m2)
Tm = 4 * m1 * m2 / (m1 + m2)**2 * E0
a0 = sc.physical_constants["Bohr radius"][0] * 1e9
e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
a = 0.8854 * a0 / (Z1**0.23 + Z2**0.23)
ZBL = ((0.1818, 3.2), (0.5099, 0.9423), (0.2802, 0.4029), (0.02817, 0.2016))


def V_zbl(r):
    return Z1 * Z2 * e2 / r * sum(A * np.exp(-c * r / a) for A, c in ZBL)


def force_zbl(r):
    return Z1 * Z2 * e2 / r * sum(A * (1 / r + c / a) * np.exp(-c * r / a)
                                  for A, c in ZBL)


def match(r):
    """C and R giving the ZBL value and slope at distance r."""
    C = r * r * force_zbl(r)
    return C, 1 / (1 / r - V_zbl(r) / C)


r0 = turning_point(V_zbl, Ec, p)
h = 1e-6
numeric_force = -(V_zbl(r0 + h) - V_zbl(r0 - h)) / (2 * h)
assert abs(numeric_force / force_zbl(r0) - 1) < 1e-6
C, R = match(r0)
q = C / (Ec * R)
k = 4 * (1 + q) / q**2
assert abs(model_closest(p, q, R) / r0 - 1) < 1e-9
theta = model_angle(p, q, R)
S = np.sin(theta / 2)**2
T = Tm * S
ion_lab = np.arctan2(np.sin(theta), np.cos(theta) + m1 / m2)
recoil_lab = (np.pi - theta) / 2

# Two-body Newton motion, light and heavy projectile, same C and R
for mass in (m1, 75.0):
    Er = E0 * m2 / (mass + m2)
    angle = model_angle(p, C / (Er * R), R)
    got = newton_collision(lambda r: C / r**2, R, p, mass, m2, E0)
    expected = (angle,
                4*mass*m2/(mass+m2)**2 * E0 * np.sin(angle/2)**2,
                np.arctan2(np.sin(angle), np.cos(angle) + mass / m2),
                (np.pi - angle) / 2)
    assert np.allclose(got, expected, rtol=1e-6, atol=1e-8)
theta_zbl = orbit_angle(V_zbl, Ec, p)
got = newton_collision(force_zbl, 1.0, p, m1, m2, E0)
assert abs(got[0] - theta_zbl) < 1e-5

# Integrated quantities: fixed model against the ZBL potential
Sn = np.pi * R**2 * Tm * stopping_fraction(q)
pmax = 0.6
Sn_zbl = Tm * sum(w * 4 * np.pi * pmax**2 * t**3
                  * np.sin(orbit_angle(V_zbl, Ec, pmax*t*t) / 2)**2
                  for t, w in zip(t_nodes, t_weights))
Ed = 15.0
theta_d = 2 * np.arcsin(np.sqrt(Ed / Tm))
p_d = impact_from_angle(theta_d, q, R)
p_d_zbl = brentq(lambda x: orbit_angle(V_zbl, Ec, x) - theta_d, 0.005, 0.3)

# Sizes of neglected effects
u_kg = sc.atomic_mass
v0 = np.sqrt(2 * E0 * sc.e / (m1 * u_kg))
v_bohr = sc.alpha * sc.c
Se = (8 * np.pi * e2 * a0 * Z1**(7/6) * Z2
      / (Z1**(2/3) + Z2**(2/3))**1.5 * v0 / v_bohr)
Q = 0.045 * Se / (np.pi * a * a) * np.exp(-0.3 * r0 / a)
theta_Q = model_angle(p, C / ((Ec - Q) * R), R)
mu = m1 * m2 / (m1 + m2) * u_kg
wave_number = np.sqrt(2 * mu * Ec * sc.e) / sc.hbar * 1e-9
h = 1e-6
slope = (model_angle(p + h, q, R) - model_angle(p - h, q, R)) / (2 * h)
spread = np.sqrt(abs(slope) / wave_number)
temp, debye = 300.0, 600.0
bose = quad(lambda x: x / np.expm1(x) if x > 0 else 1.0, 0, debye / temp)[0]
vibration = 1e9 * np.sqrt(3 * sc.hbar**2 / (m2 * u_kg * sc.k * debye)
                          * (0.25 + (temp / debye)**2 * bose))
thermal_speed = np.sqrt(sc.k * temp / (m2 * u_kg))
half_bond = 0.12
density = 50.0

deg = np.degrees
print(f"largest error of p/R in formula test: {worst:.1e}")
print(f"Z1, Z2: {Z1}, {Z2}; mass numbers: {m1:.0f}, {m2:.0f}")
print(f"ion energy E0: {E0:.0f} eV; impact parameter p: {p:.4f} nm")
print(f"centre-of-mass energy Ec: {Ec:.1f} eV")
print(f"maximum recoil energy Tm: {Tm:.1f} eV")
print(f"e^2/(4 pi eps0): {e2:.5f} eV nm")
print(f"ZBL screening length: {a:.5f} nm")
print(f"closest approach r0: {r0:.5f} nm")
print(f"ZBL potential at r0: {V_zbl(r0):.1f} eV")
print(f"ZBL force at r0: {force_zbl(r0):.4e} eV/nm")
print(f"matched C: {C:.3f} eV nm")
print(f"bare Coulomb C: {Z1*Z2*e2:.3f} eV nm")
print(f"matched R: {R:.5f} nm")
print(f"q: {q:.5f}; k = 4(1+q)/q^2: {k:.3f}")
print(f"p/R: {p/R:.5f}; tan(theta/2): {np.tan(theta/2):.5f}")
print(f"sin^2(theta/2): {S:.5f}")
print(f"model theta: {deg(theta):.3f} deg = {theta:.5f} rad")
print(f"p recovered from theta: {impact_from_angle(theta, q, R):.5f} nm")
print(f"ion laboratory angle: {deg(ion_lab):.3f} deg")
print(f"recoil laboratory angle: {deg(recoil_lab):.3f} deg")
print(f"recoil energy T: {T:.1f} eV = {T*sc.e:.3e} J")
print(f"ZBL theta: {deg(theta_zbl):.3f} deg")
print(f"ZBL recoil energy: {Tm*np.sin(theta_zbl/2)**2:.1f} eV")
bare = 2 * np.arctan(Z1 * Z2 * e2 / (2 * Ec * p))
print(f"bare Coulomb theta: {deg(bare):.3f} deg")
print("theta in deg: p (nm), fixed C and R, rematched, ZBL")
for pi in (0.002, 0.005, 0.010, 0.020, 0.030, 0.050):
    Ci, Ri = match(turning_point(V_zbl, Ec, pi))
    print(f"  {pi:.3f}  {deg(model_angle(pi, q, R)):8.3f}"
          f"  {deg(model_angle(pi, Ci/(Ec*Ri), Ri)):8.3f}"
          f"  {deg(orbit_angle(V_zbl, Ec, pi)):8.3f}")
print(f"total cross section pi R^2: {np.pi*R*R:.4e} nm^2")
print(f"nuclear stopping, model: {Sn:.4f} eV nm^2")
print(f"nuclear stopping, ZBL: {Sn_zbl:.4f} eV nm^2")
print(f"silicon atom density (rough input): {density:.0f} nm^-3")
print(f"nuclear loss, model: {density*Sn:.1f} eV/nm")
print(f"nuclear loss, ZBL: {density*Sn_zbl:.1f} eV/nm")
print(f"electronic loss, Lindhard-Scharff: {density*Se:.1f} eV/nm")
print(f"displacement threshold (rough input): {Ed:.0f} eV")
print(f"theta at threshold: {deg(theta_d):.3f} deg")
print(f"p at threshold, model, ZBL: {p_d:.5f}, {p_d_zbl:.5f} nm")
print(f"cross section above threshold, model: {np.pi*p_d**2:.4e} nm^2")
print(f"cross section above threshold, ZBL: {np.pi*p_d_zbl**2:.4e} nm^2")
print(f"Oen-Robinson loss Q: {Q:.1f} eV; Q/Ec: {Q/Ec:.4f}")
print(f"theta if Ec is lowered by Q: {deg(theta_Q):.3f} deg")
print(f"relative wave number: {wave_number:.4e} nm^-1")
print(f"slope dtheta/dp: {slope:.2f} rad/nm")
print(f"least in-plane quantum angular spread (position and direction uncorrelated): {deg(spread):.2f} deg")
print(f"ion speed / light speed: {v0/sc.c:.2e}")
print(f"temperature: {temp:.0f} K; Debye (rough input): {debye:.0f} K")
print(f"rms vibration per axis: {vibration:.4f} nm")
print(f"thermal speed per axis / ion speed: {thermal_speed/v0:.2e}")
print(f"half bond length (rough input): {half_bond:.2f} nm")
print(f"ZBL theta at that p: {deg(orbit_angle(V_zbl, Ec, half_bond)):.3f} deg")
print("done: every assertion held")
```

Running it gives:

```
largest error of p/R in formula test: 2.1e-11
Z1, Z2: 5, 14; mass numbers: 11, 28
ion energy E0: 10000 eV; impact parameter p: 0.0100 nm
centre-of-mass energy Ec: 7179.5 eV
maximum recoil energy Tm: 8099.9 eV
e^2/(4 pi eps0): 1.43996 eV nm
ZBL screening length: 0.01427 nm
closest approach r0: 0.01349 nm
ZBL potential at r0: 3234.2 eV
ZBL force at r0: 4.0062e+05 eV/nm
matched C: 72.903 eV nm
bare Coulomb C: 100.798 eV nm
matched R: 0.03359 nm
q: 0.30227; k = 4(1+q)/q^2: 57.012
p/R: 0.29768; tan(theta/2): 0.42107
sin^2(theta/2): 0.15060
model theta: 45.669 deg = 0.79707 rad
p recovered from theta: 0.01000 nm
ion laboratory angle: 33.235 deg
recoil laboratory angle: 67.166 deg
recoil energy T: 1219.8 eV = 1.954e-16 J
ZBL theta: 44.096 deg
ZBL recoil energy: 1141.4 eV
bare Coulomb theta: 70.136 deg
theta in deg: p (nm), fixed C and R, rematched, ZBL
  0.002   131.139   134.553   133.691
  0.005    82.196    85.494    83.955
  0.010    45.669    45.669    44.096
  0.020    20.096    18.691    17.659
  0.030     7.570     9.525     8.876
  0.050     0.000     3.268     3.002
total cross section pi R^2: 3.5454e-03 nm^2
nuclear stopping, model: 1.5776 eV nm^2
nuclear stopping, ZBL: 1.5847 eV nm^2
silicon atom density (rough input): 50 nm^-3
nuclear loss, model: 78.9 eV/nm
nuclear loss, ZBL: 79.2 eV/nm
electronic loss, Lindhard-Scharff: 65.0 eV/nm
displacement threshold (rough input): 15 eV
theta at threshold: 4.933 deg
p at threshold, model, ZBL: 0.03192, 0.04018 nm
cross section above threshold, model: 3.2009e-03 nm^2
cross section above threshold, ZBL: 5.0731e-03 nm^2
Oen-Robinson loss Q: 68.9 eV; Q/Ec: 0.0096
theta if Ec is lowered by Q: 46.013 deg
relative wave number: 5.2084e+04 nm^-1
slope dtheta/dp: -78.49 rad/nm
least in-plane quantum angular spread (position and direction uncorrelated): 2.22 deg
ion speed / light speed: 1.40e-03
temperature: 300 K; Debye (rough input): 600 K
rms vibration per axis: 0.0069 nm
thermal speed per axis / ion speed: 7.13e-04
half bond length (rough input): 0.12 nm
ZBL theta at that p: 0.233 deg
done: every assertion held
```
